# Mean band-filling energy of an electron in a two-dimensional supercell: verification in Python

```python
# Result under test: electrons of areal density n in a parabolic 2D band
# (mass m, total degeneracy g including spin) have at zero temperature
# the mean energy E_F/2 = pi hbar^2 n / (g m) above the band edge.
# Units: nm, eV, K; masses in electron masses.
# h2 = hbar^2/m_e, coulomb = e^2/(4 pi eps0), kappa = screening constant.
# The program also sizes effects that this one-particle model leaves out.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit, j1

h2 = const.hbar**2 / (const.m_e * const.e) * 1e18
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9

area, mass, deg = 1.0, 0.5, 4
temperature = 300.0
splitting = 0.03
side_offset, side_deg, side_mass = 0.15, 6, 0.6
alpha = 0.5
kappa = 10.0

density = 1 / area
k_fermi = np.sqrt(4 * np.pi * density / deg)
e_fermi = 2 * np.pi * h2 * density / (deg * mass)
e_mean = e_fermi / 2


def filled_mean(side, electrons, bands, nonparabolicity=0.0):
    """Fill discrete states of a periodic square, lowest first.

    bands: list of (degeneracy, mass_x, mass_y, edge offset).
    Returns the mean energy per electron and the highest filled energy.
    """
    reach = int(2.5 * np.sqrt(electrons / (4 * np.pi))) + 3
    index = np.arange(-reach, reach + 1)
    kx, ky = np.meshgrid(2 * np.pi * index / side,
                         2 * np.pi * index / side)
    energies, places = [], []
    for degeneracy, mass_x, mass_y, offset in bands:
        e = (h2 / 2 * (kx**2 / mass_x + ky**2 / mass_y)).ravel()
        if nonparabolicity:
            root = np.sqrt(1 + 4 * nonparabolicity * e)
            e = (root - 1) / (2 * nonparabolicity)
        energies.append(e + offset)
        places.append(np.full(e.size, float(degeneracy)))
    energies = np.concatenate(energies)
    places = np.concatenate(places)
    order = np.argsort(energies)
    energies, places = energies[order], places[order]
    before = np.cumsum(places) - places
    occupation = np.clip(electrons - before, 0, places)
    top = energies[occupation > 0][-1]
    return np.sum(occupation * energies) / electrons, top


def close(a, b, relative):
    return abs(a - b) <= relative * abs(b)


# Discrete filling of a large crystal; the tolerance covers its finite size.
crystal = 200.0
cells = int(round(crystal**2 / area))
plain = [(deg, mass, mass, 0.0)]
direct_mean, direct_top = filled_mean(crystal, cells, plain)
assert close(direct_mean, e_mean, 3e-3)
assert close(direct_top, e_fermi, 1e-2)
assert abs(e_mean - 0.12) < 0.005

# Dependence on cell area, on electron count and on mass anisotropy.
area_means = {}
for cell_area in (2.0, 4.0):
    value, _ = filled_mean(crystal, crystal**2 / cell_area, plain)
    area_means[cell_area] = value
    assert close(value, e_mean * area / cell_area, 3e-3)
double_mean, _ = filled_mean(crystal, 2 * cells, plain)
double_total = 2 * double_mean
assert close(double_total, 4 * e_mean, 3e-3)
mass_x, mass_y = 0.4, 0.625
ellipse_mean, _ = filled_mean(crystal, cells, [(deg, mass_x, mass_y, 0.0)])
ellipse_formula = np.pi * h2 * density / (deg * np.sqrt(mass_x * mass_y))
assert close(ellipse_mean, ellipse_formula, 3e-3)
polarized_mean, _ = filled_mean(crystal, cells, [(deg // 2, mass, mass, 0.0)])
assert close(polarized_mean, 2 * e_mean, 3e-3)

# Supercell k-meshes with the band bottom on a mesh point.
mesh_means = {}
for mesh in (1, 2, 3, 4, 6, 12, 24):
    mesh_means[mesh], _ = filled_mean(mesh * np.sqrt(area), mesh**2, plain)
assert abs(mesh_means[1]) < 1e-12 and abs(mesh_means[2]) < 1e-12
assert mesh_means[3] > 1.2 * e_mean
assert close(mesh_means[24], e_mean, 0.03)
zone_half_width = np.pi / np.sqrt(area)
assert k_fermi < zone_half_width

# Temperature: Fermi-Dirac quadrature against the low-temperature formula.
kt = const.k * temperature / const.e
dos = deg * mass / (2 * np.pi * h2)


def thermal_moment(mu, power):
    def integrand(e):
        return dos * e**power * expit((mu - e) / kt)
    return quad(integrand, 0, mu + 40 * kt, points=[mu],
                epsabs=1e-11, limit=300)[0]


mu_thermal = brentq(lambda mu: thermal_moment(mu, 0) - density,
                    0.5 * e_fermi, 1.5 * e_fermi)
thermal_mean = thermal_moment(mu_thermal, 1) / density
thermal_formula = e_mean + np.pi**2 * kt**2 / (6 * e_fermi)
assert abs(thermal_mean - thermal_formula) < 1e-5


def two_edge_mean(weight_low, weight_high, offset):
    """Mean energy and Fermi level for two edges, both occupied."""
    c = 2 * np.pi * h2 * density
    mu = (c + weight_high * offset) / (weight_low + weight_high)
    assert mu > offset
    total = weight_low * mu**2 + weight_high * (mu**2 - offset**2)
    return total / (2 * c), mu


# Spin splitting and side valleys: formula against discrete filling.
half = deg // 2
split_mean, split_mu = two_edge_mean(half * mass, half * mass, splitting)
split_direct, _ = filled_mean(crystal, cells, [
    (half, mass, mass, 0.0), (half, mass, mass, splitting)])
assert close(split_direct, split_mean, 3e-3)
valley_mean, valley_mu = two_edge_mean(deg * mass, side_deg * side_mass,
                                       side_offset)
valley_direct, _ = filled_mean(crystal, cells, [
    (deg, mass, mass, 0.0), (side_deg, side_mass, side_mass, side_offset)])
assert close(valley_direct, valley_mean, 3e-3)

# Nonparabolic dispersion E(1 + alpha E) = hbar^2 k^2 / (2m).
bent_mean = (((1 + 4 * alpha * e_fermi)**1.5 - 1)
             / (12 * alpha**2 * e_fermi) - 1 / (2 * alpha))
bent_direct, _ = filled_mean(crystal, cells, plain, alpha)
assert close(bent_direct, bent_mean, 3e-3)

# Exchange: closed formula against integration of the exchange hole.
exchange_bare = -4 * k_fermi * coulomb / (3 * np.pi)
hole_integral = quad(lambda x: (2 * j1(x) / x)**2, 1e-9, 200, limit=1000)[0]
exchange_direct = (-np.pi * density / deg * coulomb
                   * hole_integral / k_fermi)
assert close(exchange_direct, exchange_bare, 1e-4)
exchange_screened = exchange_bare / kappa

# Donor ground state: formula against a variational diagonalization whose
# basis of exponentials does not contain the exact decay constant.
donor_binding = 2 * mass * (coulomb / kappa)**2 / h2
donor_radius = kappa * h2 / (2 * mass * coulomb)
effective_bohr = kappa * h2 / (mass * coulomb)
decay = np.array([1.0, 1.5, 2.5, 3.5, 5.0]) / effective_bohr
pair_sum = decay[:, None] + decay[None, :]
overlap = 1 / pair_sum**2
kinetic = h2 / (2 * mass) * np.outer(decay, decay) / pair_sum**2
attraction = -coulomb / kappa / pair_sum
levels, vectors = eigh(kinetic + attraction, overlap)
ground = vectors[:, 0]
radius_direct = ground @ (2 / pair_sum**3) @ ground
assert close(-levels[0], donor_binding, 2e-3)
assert close(radius_direct, donor_radius, 2e-2)

print(f"Cell area: {area:.2f} nm^2")
print(f"Band mass: {mass:.2f} electron masses")
print(f"Total degeneracy: {deg}")
print(f"Density: {density * 1e14:.2e} cm^-2")
print(f"hbar^2/m_e: {h2:.6f} eV nm^2")
print(f"Fermi wavenumber: {k_fermi:.4f} nm^-1")
print(f"Half-width of square supercell zone: {zone_half_width:.4f} nm^-1")
print(f"Density of states: {dos:.4f} per eV per nm^2")
print(f"Fermi energy: {e_fermi:.4f} eV")
print(f"Mean band-filling energy: {e_mean:.4f} eV")
print(f"Same in Hartree: {e_mean / (const.value('Hartree energy in eV')):.6f}")
print(f"Mean from discrete filling: {direct_mean:.4f} eV")
for cell_area, value in area_means.items():
    print(f"Discrete mean, cell of {cell_area:.0f} nm^2: {value:.4f} eV")
print(f"Two electrons per cell, total: {double_total:.4f} eV")
print(f"Elliptical masses: {mass_x:.3f}, {mass_y:.3f} electron masses")
print(f"Mean with elliptical masses: {ellipse_mean:.4f} eV")
print(f"Mean with full spin polarization: {polarized_mean:.4f} eV")
for mesh, value in mesh_means.items():
    print(f"Mean on {mesh} x {mesh} k-mesh: {value:.4f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kt:.5f} eV")
print(f"Mean at this temperature: {thermal_mean:.4f} eV")
print(f"Thermal change: {thermal_mean - e_mean:+.4f} eV")
print(f"Spin splitting (rough input): {splitting:.3f} eV")
print(f"Fermi level with splitting: {split_mu:.4f} eV")
print(f"Mean with splitting, from lowest edge: {split_mean:.4f} eV")
print(f"Change by splitting: {split_mean - e_mean:+.4f} eV")
print(f"Side-valley offset (rough input): {side_offset:.3f} eV")
print(f"Side-valley degeneracy: {side_deg}")
print(f"Side-valley mass: {side_mass:.2f} electron masses")
print(f"Fermi level with side valleys: {valley_mu:.4f} eV")
print(f"Mean with side valleys: {valley_mean:.4f} eV")
print(f"Change by side valleys: {valley_mean - e_mean:+.4f} eV")
print(f"Nonparabolicity (rough input): {alpha:.2f} per eV")
print(f"Mean with nonparabolicity: {bent_mean:.4f} eV")
print(f"Change by nonparabolicity: {bent_mean - e_mean:+.4f} eV")
print(f"Screening constant (rough input): {kappa:.1f}")
print(f"Exchange per electron, unscreened: {exchange_bare:.3f} eV")
print(f"Exchange per electron, screened: {exchange_screened:.3f} eV")
print(f"Isolated donor binding energy: {donor_binding:.3f} eV")
print(f"Isolated donor mean radius: {donor_radius:.3f} nm")
print("no test failed")
```

Output:

```
Cell area: 1.00 nm^2
Band mass: 0.50 electron masses
Total degeneracy: 4
Density: 1.00e+14 cm^-2
hbar^2/m_e: 0.076200 eV nm^2
Fermi wavenumber: 1.7725 nm^-1
Half-width of square supercell zone: 3.1416 nm^-1
Density of states: 4.1773 per eV per nm^2
Fermi energy: 0.2394 eV
Mean band-filling energy: 0.1197 eV
Same in Hartree: 0.004399
Mean from discrete filling: 0.1197 eV
Discrete mean, cell of 2 nm^2: 0.0598 eV
Discrete mean, cell of 4 nm^2: 0.0299 eV
Two electrons per cell, total: 0.4788 eV
Elliptical masses: 0.400, 0.625 electron masses
Mean with elliptical masses: 0.1197 eV
Mean with full spin polarization: 0.2394 eV
Mean on 1 x 1 k-mesh: 0.0000 eV
Mean on 2 x 2 k-mesh: 0.0000 eV
Mean on 3 x 3 k-mesh: 0.1857 eV
Mean on 4 x 4 k-mesh: 0.1410 eV
Mean on 6 x 6 k-mesh: 0.1114 eV
Mean on 12 x 12 k-mesh: 0.1195 eV
Mean on 24 x 24 k-mesh: 0.1195 eV
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Mean at this temperature: 0.1243 eV
Thermal change: +0.0046 eV
Spin splitting (rough input): 0.030 eV
Fermi level with splitting: 0.2544 eV
Mean with splitting, from lowest edge: 0.1342 eV
Change by splitting: +0.0145 eV
Side-valley offset (rough input): 0.150 eV
Side-valley degeneracy: 6
Side-valley mass: 0.60 electron masses
Fermi level with side valleys: 0.1819 eV
Mean with side valleys: 0.1090 eV
Change by side valleys: -0.0107 eV
Nonparabolicity (rough input): 0.50 per eV
Mean with nonparabolicity: 0.1115 eV
Change by nonparabolicity: -0.0082 eV
Screening constant (rough input): 10.0
Exchange per electron, unscreened: -1.083 eV
Exchange per electron, screened: -0.108 eV
Isolated donor binding energy: 0.272 eV
Isolated donor mean radius: 0.529 nm
no test failed
```
